Critical temperature of a four-direction clock model for a ferroelectric monolayer

**Problem**

A ferroelectric monolayer is divided into the cells of a square lattice. Each cell carries a dipole of fixed length lying in the plane at an angle θ = 0°, 90°, 180° or 270°. Nearest neighbours interact through

E = −J Σ cos(θᵢ − θⱼ), J > 0,

where each bond is counted once. There is no applied field or strain, and the coupling is the same along both lattice axes.

(a) Estimate the temperature at which long-range polarization disappears. (b) Find it exactly for the infinite lattice. (c) Evaluate it for J = 30 meV, and judge what the number means for a sheet resembling monolayer SnSe.

**First estimate: energy against entropy of a wall**

J is the only energy in the model, so kTc = cJ with c a pure number. To estimate c, consider the wall around a region whose dipoles have turned by 90°. A bond crossing the wall has energy −J cos 90° = 0 instead of −J, so each unit of wall length costs J. A wall between opposite dipoles costs 2J, so the 90° walls are the cheaper way to destroy order.

A wall is a path along cell edges. At each corner it can go straight, left or right, which gives about 3ⁿ shapes for n steps and an entropy k ln 3 per step. The free energy per step is then

f = J − kT ln 3.

Walls proliferate when f reaches zero:

kTc ≈ J/ln 3 = 0.91 J.

The count includes paths that cross themselves, which overstates the entropy of a single wall and lowers the estimate. The interaction between walls is ignored.

Mean-field theory gives a second estimate. If the average dipole is m along θ = 0°, the four neighbours give a cell the energy −4Jm cosθ. To first order in m,

m = ⟨cosθ⟩ = (4Jm/kT) · (average of cos²θ over the four angles) = (4Jm/kT) · ½,

so kTc ≈ 2J. The two estimates differ by more than a factor of two, so an exact treatment is worth the work.

**Exact solution, part 1: two Ising models**

Replace the angle by two signs,

σ = cosθ + sinθ, τ = cosθ − sinθ.

The angles 0°, 90°, 180°, 270° give (σ, τ) = (1, 1), (1, −1), (−1, −1), (−1, 1). Each sign pair occurs once, so summing over angles is the same as summing over σ and τ independently. For two neighbours,

σσ′ + ττ′ = (cosθ + sinθ)(cosθ′ + sinθ′) + (cosθ − sinθ)(cosθ′ − sinθ′)
= 2 cosθ cosθ′ + 2 sinθ sinθ′ = 2 cos(θ − θ′),

because the mixed products cancel. Therefore

E = −(J/2) Σ σᵢσⱼ − (J/2) Σ τᵢτⱼ.

These are two Ising models that do not interact, each with coupling J/2. With

K = J/(2kT),

the Boltzmann weight is a product of a σ factor and a τ factor, and Z_clock = (Z_Ising)². By symmetry between σ and τ, also ⟨cos(θᵢ − θⱼ)⟩ = ⟨σᵢσⱼ⟩. Summing over all states of a 3×3 periodic lattice at kT/J = 1.2 gives ln Z = 17.36147723 both for the clock model and for twice the Ising value.

The dipole direction is ((σ + τ)/2, (σ − τ)/2). If both Ising models order with magnetizations ±m, the four sign choices give a polarization of relative size m along the four allowed directions. The couplings are equal, so both models order at the same temperature and there is no intermediate phase.

**Exact solution, part 2: the transfer matrix**

It remains to find the Ising critical point. Take rows of L spins, L even, closed into a ring. Let x and z be Pauli matrices, with z measuring the spin. The bond between a spin and the one in the next row has the 2×2 weight matrix

e^K + e^(−K) x = A exp(K*x).

Since exp(K*x) = cosh K* + x sinh K*, this requires A cosh K* = e^K and A sinh K* = e^(−K), hence

tanh K* = e^(−2K), A² = e^(2K) − e^(−2K) = 2 sinh 2K.

Sharing the bonds within a row equally between the two sides gives the transfer matrix

V = (2 sinh 2K)^(L/2) exp(½K Σ zⱼzⱼ₊₁) exp(K* Σ xⱼ) exp(½K Σ zⱼzⱼ₊₁).

Introduce fermions with nⱼ = cⱼ†cⱼ through

xⱼ = 1 − 2nⱼ, zⱼ = [Π over l<j of (1 − 2nₗ)] (cⱼ + cⱼ†).

Because c(1 − 2n) = −c and c†(1 − 2n) = c†, the strings cancel in a neighbour product:

zⱼzⱼ₊₁ = (cⱼ† − cⱼ)(cⱼ₊₁† + cⱼ₊₁).

For the closing bond the string runs around the ring and leaves a factor −Q, where Q = Π xⱼ is +1 for an even and −1 for an odd number of fermions. The even sector therefore has antiperiodic fermions, with q = (2j + 1)π/L ("half-integer"), and the odd sector has periodic ones, with q = 2πj/L ("integer").

With cⱼ = L^(−1/2) Σ e^(iqj) c_q, the two sums become

Σ zⱼzⱼ₊₁ = Σ over all q of 2 cos q n_q + Σ over 0<q<π of (2i sin q c_q†c₋q† + h.c.),
Σ xⱼ = Σ over all q of (1 − 2n_q).

Each pair (q, −q) can be treated alone. Its states with one fermion have zz-energy 2 cos q and x-energy 0. In the space of the empty and the doubly occupied state, with Pauli matrices s,

zz part = 2 cos q + 2 b·s, x part = 2s_z,

where b is a unit vector with b_z = −cos q. The constants 2 cos q add to zero over all pairs. What remains is the 2×2 matrix

exp(K b·s) exp(2K*s_z) exp(K b·s).

Its determinant is 1, so its eigenvalues can be written e^(±ε). Its trace equals that of exp(2K b·s) exp(2K*s_z), which gives

cosh ε_q = cosh 2K cosh 2K* − sinh 2K sinh 2K* cos q.

The one-fermion states have eigenvalue 1. At the ends of the range, ε₀ = 2|K − K*| and ε_π = 2(K + K*).

**Exact solution, part 3: where the gap closes**

In the even sector every q has a partner, and the largest eigenvalue takes e^(+ε) from each pair:

ln λ₀ = (L/2) ln(2 sinh 2K) + ½ Σ_half ε_q.

In the odd sector q = 0 and q = π have no partner. Apart from constants e^K and e^(−K), which cancel in the product, their factors are exp[(K − K*)(2n₀ − 1)] and exp[(K + K*)(1 − 2n_π)]. The paired modes at their best contain an even number of fermions, so the odd total must come from n₀ + n_π = 1. The choice n₀ = 1, n_π = 0 contributes (K − K*) + (K + K*) = 2K to the exponent, and the opposite choice −2K. Leaving both empty and breaking a pair gives 2K* − ε_q, which is below 2K because ε_q > 2|K − K*| for q ≠ 0. Writing K + K* = ½ε_π,

ln λ₁ = (L/2) ln(2 sinh 2K) + ½ Σ_(int, q≠0) ε_q + K − K*.

Subtracting,

ln(λ₀/λ₁) = ½ Σ_half ε_q − ½ Σ_(int, q≠0) ε_q + K* − K.

As a test of the map and the fermion levels together, the transfer matrix of the four-state model was built from the angles for L = 6 at kT/J = 1.15. Both it and this formula give 0.14476099.

Now let L grow at fixed K ≠ K*. Then ε_q is a smooth periodic function, and the half-integer sum and the complete integer sum approach the same integral, with a difference that vanishes. The integer sum above lacks its q = 0 term, so the two sums leave ½ε₀ = |K − K*|, and

ln(λ₀/λ₁) → |K − K*| + K* − K.

For K < K* (high temperature) this is 2(K* − K). The operator z changes Q, so at large distance r along a lattice axis spin correlations decay as (λ₁/λ₀)^(r/a), with a the cell edge. On the infinite lattice a power of r multiplies this exponential. The correlation length is

ξ = a/[2(K* − K)].

For K > K* (low temperature) the limit is zero: the leading even and odd states become degenerate, and the correlation no longer has to decay. This is the polarized phase. The free energy per site follows from ln λ₀/L, an integral over ε_q that is singular only where ε₀ vanishes. The single transition is therefore at K = K*.

To solve this condition, use tanh K* = e^(−2K):

sinh 2K* = 2 tanh K*/(1 − tanh²K*) = 2e^(−2K)/(1 − e^(−4K)) = 1/sinh 2K.

At K = K* this means sinh 2K = 1, so e^(2K) = 1 + √2. Since 2K = J/kT,

kTc = J/ln(1 + √2) = 1.135 J.

**Comparison of estimate and solution**

The exact result has the form of the wall estimate, J/ln(number of choices), with 1 + √2 = 2.41 in place of 3. The wall estimate is 20% below the exact value. Mean field is 76% above it, because it omits the correlated fluctuations of neighbours.

For J = 30 meV,

kTc = 1.1346 × 30 meV = 34.04 meV, Tc = 395 K.

The wall estimate would give 317 K and mean field 696 K. At 300 K, K = 0.580 exceeds K* = 0.324 and the sheet is polarized. At 450 K, K = 0.3868 is below K* = 0.4990, and

ξ = a/[2 × 0.1122] = 4.46 a, or about 1.9 nm for a = 0.43 nm.

Close to Tc this simplifies. Differentiating sinh 2K sinh 2K* = 1 at K = K* gives dK* = −dK, so K* − K ≈ 2(Kc − K), and with K = KcTc/T

ξ ≈ a/[4Kc(1 − Tc/T)], Kc = 0.4407.

At 450 K this gives 4.6 cells, close to the full 4.46. The correlation length diverges as the inverse first power of T − Tc.

**When the 90° bond has its own energy**

The cosine law fixes the cost of a 90° bond at half that of a 180° bond, which no symmetry of the lattice demands. Add −B cos 2(θ − θ′) to each bond. This cosine is +1 for relative angles 0° and 180° and −1 for 90°, so it equals σσ′ττ′. The cost of a 90° bond becomes J + 2B, that of a 180° bond stays 2J, and the two Ising models are now coupled, so the solution above no longer applies.

Tc can still be located numerically. At a critical point the correlation length of a strip grows in proportion to its width, so L ln(λ₀/λ₁) should agree for neighbouring widths. For B = 0, widths 6 and 7 give kTc = 1.138J, which is 0.31% above the exact value. Widths 5 and 6 give

B = +0.1J: kTc = 1.295J; B = 0: 1.141J; B = −0.1J: 0.973J.

Relative to the B = 0 strip value, Tc shifts by +13.5% and −14.7%. Going from widths 4 and 5 to 5 and 6 changes the shifted values by less than 0.007J, and a similar error remains. For these values of B the infinite lattice has its transition at the self-dual point, sinh(J/kTc) = e^(−2B/kTc), which gives 1.289J and 0.966J. The strip values are thus 0.5% and 0.7% too high, while the relative shifts are nearly unaffected. The wall estimate, proportional to the cost of a 90° bond, predicts ±20%: the right sign, but too large a response.

**What the number means for a real sheet**

Monolayer SnSe has four equivalent in-plane polarization directions in its idealized square parent structure. The cell edge of 0.43 nm and sheet polarization of 150 pC/m used here are rough typical values, and J was chosen to put Tc near a rough 400 K. The 395 K is thus a consequence of that choice, not a prediction. The model leaves out spontaneous strain and any dependence of a bond's energy on its direction relative to the dipoles. Two further assumptions are examined here.

The first is that distant dipoles do not interact. Consider stripes of width w = 4a = 1.72 nm, polarized alternately head-to-head and tail-to-tail. The clock model charges one reversed bond per four cells, 2J/4 = 15 meV per cell. Real walls of this kind also carry bound charge. The stripe pattern has Fourier amplitudes Pₙ = 4P/(πn) at qₙ = nπ/w, n odd. A wave of polarization p in a thin sheet produces the field −qp/(2ε₀). If the sheet also responds with an induced polarization 2ε₀r₀E, where r₀ is its screening length, then

E = −(q/2ε₀)(Pₙ + 2ε₀r₀E), so E = −qPₙ/[2ε₀(1 + r₀q)].

The energy per area is −½ times the mean of PE. The mean square of a sine supplies another ½:

U = Σ_(n odd) qₙPₙ²/[8ε₀(1 + r₀qₙ)].

With a rough r₀ = 5 nm this is about 130 meV per cell, roughly nine times the clock cost, if the sheet stays insulating and the dipoles keep their full length. The size can be checked by hand: for r₀q ≫ 1, and because Σ Pₙ² = 2P², U tends to P²/(4ε₀r₀) ≈ 0.13 J/m², or about 150 meV per cell. For this r₀ the 130 meV is an upper estimate: the voltage between neighbouring walls would be about 2.7 V, more than a band gap of order 1 eV can hold, so electrons and holes would gather at the walls and cancel part of the charge.

Straight walls between opposite dipoles carry no bound charge when they run parallel to the polarization. The clock model gives these the same energy as the head-to-head and tail-to-tail walls, so it misses the extra cost of the charged ones.

The second assumption is the fixed dipole length. If the uniformly polarized state lies a rough 5 meV per cell below the unpolarized one, kTc is about seven times that depth, and the dipoles may well shrink as well as turn. A well this shallow also limits the stripe estimate above. Removing the polarization altogether costs only 5 meV per cell, less than either the 15 meV or the 130 meV, so such narrow stripes would lose their polarization rather than pay those energies. Both figures, and the factor of nine between them, hold for dipoles of fixed length only.

These energies give no support to either assumption, and the resulting shift of Tc has not been calculated. The factor 1.135 is exact for the stated model. A J obtained by fitting a measured transition is an effective parameter that reproduces that temperature. It should not be read as the microscopic energy of a bond, nor relied on to give wall energies or the depth of the polarized state.

Table of computed values

```
3x3 lattice, kT/J = 1.2: ln Z clock = 17.36147723
3x3 lattice: 2 ln Z Ising (coupling J/2) = 17.36147723
3x3 diagonal-neighbour correlation, clock = 0.71367667
3x3 diagonal-neighbour correlation, Ising = 0.71367667
Strip L=6, kT/J=1.15: ln(l0/l1), four-state = 0.14476099
Strip L=6, kT/J=1.15: ln(l0/l1), fermions = 0.14476099
Exact kTc/J = 1.134593
Critical K = J/(2kTc) = 0.440687
Strip crossing L=4,5: kTc/J = 1.1469
Strip crossing L=6,7: kTc/J = 1.1381
Strip 6,7 deviation from exact = 0.31 %
Example J = 30.0 meV
Example cell edge = 0.43 nm
Example sheet polarization = 150 pC/m
Example kTc = 34.04 meV
Example Tc = 395.0 K
At 300 K: K = 0.5802, K* = 0.3242
At 450 K: K = 0.3868, K* = 0.4990
Correlation length at 450 K = 4.46 cells
Correlation length at 450 K = 1.92 nm
Strip 5,6: kTc/J for B=0 = 1.1409
Strip 5,6: kTc/J for B=+0.1J = 1.2954
Strip 5,6: kTc/J for B=-0.1J = 0.9727
Change from strip 4,5 to 5,6, B=+0.1J = -0.0066
Change from strip 4,5 to 5,6, B=-0.1J = -0.0059
Relative Tc shift, B=+0.1J = 13.5 %
Relative Tc shift, B=-0.1J = -14.7 %
Screening length = 5.0 nm
Charged stripe width = 4 cells = 1.72 nm
Clock cost of stripes = 15.0 meV per cell
Electrostatic cost, sum = 134.2 meV per cell
Electrostatic cost, grid = 134.2 meV per cell
Electrostatic/clock cost = 8.9
Uniform well depth = 5.0 meV per cell
kTc/well depth = 6.8
```
